**Hartree–Cooley correction tested as a Newton step**

For \(u''=2(V-E)u\) with \(l=0\), the program tests \(\Delta E=u_m(u'_{\rm out}-u'_{\rm in})/(2N)\), where \(u_m\) is the common value of the outward and inward solutions at the matching radius and \(N\) is the integral of \(u^2\). Using adaptive integration, it asserts that the energy derivative of the logarithmic-derivative mismatch is \(-2N/u_m^2\), and that the corrected energy is the Rayleigh quotient of the kinked function. A finite-element diagonalization supplies independent levels, the number of levels below each test energy (asserted equal to the node count of the outward Numerov solution) and the quadratic constant \(C\) in \(e_{\rm new}\approx Ce^2\), where \(e\) is the energy error. For the screened model potential with \(Z=10\), the error falls from 0.21 hartree to the rounding level in four steps, and the measured \(C\) of 0.7179 per hartree agrees with the spectral sum of 0.7184 within the asserted 1%. The program also asserts fourth-order mesh convergence, the hydrogen 2s energy, and that two trial steps for hydrogen 1s land above the true level. On the Numerov mesh, it asserts that using the function value \(\varphi_m\) in place of the Numerov variable \(y_m\) leaves a small linear error ratio, about \(1.09\times10^{-4}\) in the case shown.

## Check in Python

```python
"""
Result under test: for u'' = 2 (V - E) u (l = 0, Hartree atomic units), with an
outward and an inward solution scaled to the same value u_m at r_m, the correction
    dE = u_m (u'_out - u'_in) / (2 N),   N = integral of u^2,
is the Newton step for F(E) = u'_out/u_out - u'_in/u_in, and a small error e obeys, to leading order,
e_new = C e^2, C = sum_{n != k} (psi_n(r_m)/psi_k(r_m))^2 / (E_n - E_k).
Model: V = -(1 + (Z-1) exp(-r))/r; Z = 1 is hydrogen.
Numerov mesh: r = exp(x), u = sqrt(r) phi, phi'' = f phi, y = (1 - h^2 f/12) phi.
"""
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp
from scipy.linalg import eigh

R_MIN, R_MAX = 1e-6, 30.0


def potential(r, Z):
    return -(1 + (Z - 1) * np.exp(-r)) / r


def make_mesh(intervals, Z):
    x = np.linspace(np.log(R_MIN), np.log(R_MAX), intervals + 1)
    r = np.exp(x)
    return r, x[1] - x[0], potential(r, Z), Z


def coefficient(E, mesh):
    r, h, V, Z = mesh
    return 0.25 + 2 * r**2 * (V - E)


def numerov(f, h, first, second):
    den = (1 - h * h * f / 12).tolist()
    source = (h * h * f).tolist()
    phi = [first, second]
    y_old, y = first * den[0], second * den[1]
    for i in range(1, len(den) - 1):
        y_old, y = y, 2 * y - y_old + source[i] * phi[i]
        phi.append(y / den[i + 1])
    return np.array(phi)


def outward(f, mesh):
    r, h, V, Z = mesh
    start = np.sqrt(r[:2]) * (1 - Z * r[:2])   # series of the regular solution
    return numerov(f, h, float(start[0]), float(start[1]))


def count_nodes(E, mesh):
    phi = outward(coefficient(E, mesh), mesh)
    return int(np.sum(phi[1:] * phi[:-1] < 0))


def turning_index(E, mesh):
    return int(np.where(coefficient(E, mesh) < 0)[0][-1])


def sweep(E, m, mesh):
    """Matched function with phi_m = 1; returns both steps, residual, y_m, norm sum, phi."""
    r, h, V, Z = mesh
    f = coefficient(E, mesh)
    left = outward(f[:m + 1], mesh)
    right = numerov(f[m:][::-1], h, 0.0, 1e-20)[::-1]
    phi = np.concatenate((left / left[-1], right[1:] / right[0]))
    y = (1 - h * h * f / 12) * phi
    residual = -(y[m + 1] - 2 * y[m] + y[m - 1]) / h**2 + f[m] * phi[m]
    total = np.sum(r**2 * phi**2)
    return dict(newton=residual * y[m] / (2 * total),
                cooley=residual * phi[m] / (2 * total),
                residual=residual, y_m=y[m], total=total, phi=phi)


def solve_level(nodes, lo, hi, mesh):
    """Bisect on the node count (needs h^2 f/12 < 1 on the mesh), then safeguarded Newton."""
    assert count_nodes(lo, mesh) <= nodes < count_nodes(hi, mesh)
    while count_nodes(lo, mesh) != nodes or count_nodes(hi, mesh) != nodes + 1:
        mid = (lo + hi) / 2
        if count_nodes(mid, mesh) > nodes:
            hi = mid
        else:
            lo = mid
    E = (lo + hi) / 2
    m = turning_index(E, mesh)
    for _ in range(60):
        step = sweep(E, m, mesh)["newton"]
        if abs(step) < 1e-10:
            return E + step
        if count_nodes(E, mesh) > nodes:
            hi = E
        else:
            lo = E
        E = E + step if lo < E + step < hi else (lo + hi) / 2
    raise RuntimeError("no convergence")


def continuum(E, r_m, Z):
    """Adaptive integration; returns derivative mismatch, norm, energy integral for u_m = 1."""
    def rhs(r, s):
        V = potential(r, Z)
        return [s[1], 2 * (V - E) * s[0], s[0]**2, 0.5 * s[1]**2 + V * s[0]**2]
    a = 1e-5
    start = [a - Z * a**2, 1 - 2 * Z * a, a**3 / 3, a / 2 - 1.5 * Z * a**2]
    opts = dict(method="DOP853", rtol=1e-11, atol=1e-14)
    left = solve_ivp(rhs, (a, r_m), start, **opts).y[:, -1]
    right = solve_ivp(rhs, (R_MAX, r_m), [0, -1, 0, 0], **opts).y[:, -1]
    mismatch = left[1] / left[0] - right[1] / right[0]
    norm = left[2] / left[0]**2 - right[2] / right[0]**2
    energy = left[3] / left[0]**2 - right[3] / right[0]**2
    return mismatch, norm, energy


def finite_elements(r_m, Z, p=14):
    """All box levels and psi_n(r_m); an element boundary at r_m lets the basis hold a kink."""
    inner = r_m * np.array([0, 0.1, 0.3, 0.6, 1.0])
    outer = r_m + (R_MAX - r_m) * np.array([0.06, 0.15, 0.3, 0.55, 1.0])
    breaks = np.concatenate((inner, outer))
    t, w = leg.leggauss(30)
    interior = np.sort(np.real(leg.Legendre.basis(p).deriv().roots()))
    nodes = np.concatenate(([-1.0], interior, [1.0]))
    coef = np.linalg.inv(leg.legvander(nodes, p))
    B, dB = leg.legval(t, coef), leg.legval(t, leg.legder(coef))
    size = p * (len(breaks) - 1) + 1
    H, M = np.zeros((size, size)), np.zeros((size, size))
    for e in range(len(breaks) - 1):
        half = (breaks[e + 1] - breaks[e]) / 2
        V = potential(breaks[e] + half * (1 + t), Z)
        s = slice(e * p, e * p + p + 1)
        H[s, s] += 0.5 / half * (dB * w) @ dB.T + half * (B * w * V) @ B.T
        M[s, s] += half * (B * w) @ B.T
    levels, vectors = eigh(H[1:-1, 1:-1], M[1:-1, 1:-1])
    return levels, vectors[(len(inner) - 1) * p - 1]


Z, NODES, E_START = 10, 2, -1.0
mesh = make_mesh(900, Z)
r, h = mesh[0], mesh[1]
m = turning_index(E_START, mesh)
r_m = r[m]
levels, psi_m = finite_elements(r_m, Z)
E_ref = levels[NODES]

# Slope of F, Rayleigh quotient and spectral form, from the differential equation
F, N, energy = continuum(E_START, r_m, Z)
d = 3e-5
slope = (continuum(E_START + d, r_m, Z)[0] - continuum(E_START - d, r_m, Z)[0]) / (2 * d)
assert abs(slope / (-2 * N) - 1) < 1e-5
correction = F / (2 * N)
rayleigh = energy / N
assert abs(rayleigh - (E_START + correction)) < 1e-7
F_spectral = 2 / np.sum(psi_m**2 / (levels - E_START))
assert abs(F_spectral / F - 1) < 1e-6

# Mesh version: same step up to mesh error, and exact slope of the discrete residual
first = sweep(E_START, m, mesh)
assert abs(first["newton"] / correction - 1) < 5e-4
plus, minus = sweep(E_START + d, m, mesh), sweep(E_START - d, m, mesh)
mesh_slope = (plus["residual"] / plus["y_m"] - minus["residual"] / minus["y_m"]) / (2 * d)
mesh_formula = -2 * first["total"] / first["y_m"]**2
assert abs(mesh_slope / mesh_formula - 1) < 1e-5

# At these energies the node count equals the number of levels below E; on the mesh
# this fails for deep E, where h^2 f/12 > 1 makes the Numerov solution alternate in sign
count_energies = [-2.0, -1.0, -0.5, -0.1]
counts = [count_nodes(E, mesh) for E in count_energies]
assert counts == [int(np.sum(levels < E)) for E in count_energies]

# Newton iteration from the chosen start
trace, E = [], E_START
for _ in range(12):
    step = sweep(E, m, mesh)["newton"]
    trace.append((E, step))
    E += step
    if abs(step) < 1e-10:
        break
E_mesh = E
assert abs(step) < 1e-10 and len(trace) <= 8
E_safe = solve_level(NODES, -2.0, -0.05, mesh)
assert abs(E_safe - E_mesh) < 1e-9

# Quadratic constant: measured from single steps against the spectral sum
others = np.arange(len(levels)) != NODES
C = np.sum((psi_m[others] / psi_m[NODES])**2 / (levels[others] - E_ref))
e = 1e-3
C_measured = np.mean([(E_mesh + s + sweep(E_mesh + s, m, mesh)["newton"] - E_mesh) / s**2
                      for s in (e, -e)])
assert abs(C_measured / C - 1) < 1e-2

# Fourth-order mesh error against finite elements
E_half = solve_level(NODES, -2.0, -0.05, make_mesh(450, Z))
error_half, error_full = E_half - E_ref, E_mesh - E_ref
order_ratio = error_half / error_full
assert abs(error_full) < 1e-5 and 14 < order_ratio < 18

# Factor phi_m instead of y_m away from f = 0: a linear remainder appears
coarse = make_mesh(360, Z)
E_coarse = solve_level(NODES, -2.0, -0.05, coarse)
phi = sweep(E_coarse, turning_index(E_coarse, coarse), coarse)["phi"]
peak = int(np.argmax(np.abs(phi)))
assert abs(sweep(E_coarse, peak, coarse)["newton"]) < 1e-9   # root independent of r_m
q = coarse[1]**2 * coefficient(E_coarse, coarse)[peak] / 12
s = 1e-6
up, down = sweep(E_coarse + s, peak, coarse), sweep(E_coarse - s, peak, coarse)
linear = {k: 1 + (up[k] - down[k]) / (2 * s) for k in ("newton", "cooley")}
linear_formula = -q / (1 - q)
assert abs(linear["cooley"] / linear_formula - 1) < 0.03
assert abs(linear["newton"]) < 0.03 * abs(linear["cooley"])

# Hydrogen: known 2s energy, and the upper-bound property for the ground state
hydrogen = make_mesh(900, 1)
E_2s = solve_level(1, -0.3, -0.04, hydrogen)
assert abs(E_2s + 0.125) < 1e-6
landings = [E0 + sweep(E0, turning_index(E0, hydrogen), hydrogen)["newton"]
            for E0 in (-0.6, -0.4)]
assert min(landings) > -0.5

hartree_eV = physical_constants["Hartree energy in eV"][0]
print(f"nuclear charge Z = {Z}, radial nodes = {NODES}, l = 0")
print(f"mesh: r_min = {R_MIN:.1e} bohr, r_max = {R_MAX:.1f} bohr, intervals = {len(r)-1}")
print(f"mesh step h in x = {h:.6f}")
print(f"matching radius r_m = {r_m:.6f} bohr")
print(f"start energy = {E_START:.6f} hartree")
print(f"mismatch u'_out - u'_in at u_m = 1: {F:.8f} 1/bohr")
print(f"norm N at u_m = 1: {N:.8f} bohr")
print(f"correction F/(2N), adaptive integration = {correction:.8f} hartree")
print(f"correction, Numerov mesh = {first['newton']:.8f} hartree")
print(f"Rayleigh quotient of kinked function = {rayleigh:.8f} hartree")
print(f"dF/dE by differences = {slope:.7f}, formula -2N = {-2*N:.7f} 1/(bohr hartree)")
print(f"F from spectral sum = {F_spectral:.8f} 1/bohr")
print(f"mesh residual slope: differences {mesh_slope:.5f}, formula {mesh_formula:.5f}")
for E0, n in zip(count_energies, counts):
    print(f"nodes of outward solution at {E0:.1f} hartree = {n}")
for i, (E0, step) in enumerate(trace):
    print(f"iterate {i}: E = {E0:.12f}, step = {step:.3e}, error = {E0-E_mesh:.3e} hartree")
for i in range(len(trace) - 1):
    e0, e1 = trace[i][0] - E_mesh, trace[i + 1][0] - E_mesh
    if abs(e1) > 1e-9:
        print(f"error ratio e_{i+1}/e_{i}^2 = {e1/e0**2:.5f} 1/hartree")
print(f"C from spectral sum = {C:.5f} 1/hartree")
print(f"C measured from steps at +-{e:.0e} hartree = {C_measured:.5f} 1/hartree")
print(f"final energy, Numerov = {E_mesh:.10f} hartree = {E_mesh*hartree_eV:.6f} eV")
print(f"finite-element energy = {E_ref:.10f} hartree")
print(f"mesh error, 450 intervals = {error_half:.3e} hartree")
print(f"mesh error, 900 intervals = {error_full:.3e} hartree")
print(f"mesh error ratio = {order_ratio:.3f}")
print(f"coarse mesh: intervals = {len(coarse[0])-1}, h = {coarse[1]:.6f}")
print(f"coarse matching radius = {coarse[0][peak]:.5f} bohr, q = h^2 f_m/12 = {q:.6e}")
print(f"linear error ratio with phi_m: measured {linear['cooley']:.6e}")
print(f"linear error ratio with phi_m: formula -q/(1-q) = {linear_formula:.6e}")
print(f"linear error ratio with y_m: measured {linear['newton']:.1e}")
print(f"hydrogen 2s energy = {E_2s:.10f} hartree")
print(f"hydrogen 1s: step from -0.6 lands at {landings[0]:.6f} hartree")
print(f"hydrogen 1s: step from -0.4 lands at {landings[1]:.6f} hartree")
print("verified")
```

Output:

```
nuclear charge Z = 10, radial nodes = 2, l = 0
mesh: r_min = 1.0e-06 bohr, r_max = 30.0 bohr, intervals = 900
mesh step h in x = 0.019130
matching radius r_m = 2.060694 bohr
start energy = -1.000000 hartree
mismatch u'_out - u'_in at u_m = 1: 0.71069903 1/bohr
norm N at u_m = 1: 1.45046212 bohr
correction F/(2N), adaptive integration = 0.24499055 hartree
correction, Numerov mesh = 0.24495942 hartree
Rayleigh quotient of kinked function = -0.75500945 hartree
dF/dE by differences = -2.9009242, formula -2N = -2.9009242 1/(bohr hartree)
F from spectral sum = 0.71069903 1/bohr
mesh residual slope: differences -312.53215, formula -312.53215
nodes of outward solution at -2.0 hartree = 2
nodes of outward solution at -1.0 hartree = 2
nodes of outward solution at -0.5 hartree = 3
nodes of outward solution at -0.1 hartree = 4
iterate 0: E = -1.000000000000, step = 2.450e-01, error = -2.149e-01 hartree
iterate 1: E = -0.755040575219, step = -2.936e-02, error = 3.001e-02 hartree
iterate 2: E = -0.784398255939, step = -6.560e-04, error = 6.563e-04 hartree
iterate 3: E = -0.785054219811, step = -3.093e-07, error = 3.093e-07 hartree
iterate 4: E = -0.785054529098, step = -4.191e-14, error = 4.197e-14 hartree
error ratio e_1/e_0^2 = 0.64963 1/hartree
error ratio e_2/e_1^2 = 0.72851 1/hartree
error ratio e_3/e_2^2 = 0.71811 1/hartree
C from spectral sum = 0.71840 1/hartree
C measured from steps at +-1e-03 hartree = 0.71788 1/hartree
final energy, Numerov = -0.7850545291 hartree = -21.362422 eV
finite-element energy = -0.7850544938 hartree
mesh error, 450 intervals = -5.651e-07 hartree
mesh error, 900 intervals = -3.530e-08 hartree
mesh error ratio = 16.007
coarse mesh: intervals = 360, h = 0.047824
coarse matching radius = 0.04282 bohr, q = h^2 f_m/12 = -1.088761e-04
linear error ratio with phi_m: measured 1.088599e-04
linear error ratio with phi_m: formula -q/(1-q) = 1.088643e-04
linear error ratio with y_m: measured -4.4e-09
hydrogen 2s energy = -0.1249999973 hartree
hydrogen 1s: step from -0.6 lands at -0.490306 hartree
hydrogen 1s: step from -0.4 lands at -0.455242 hartree
verified
```
